# One-Way Thermal Collection Velocity of Electrons in GaAs: a test that failed at first

The program, its output, the diagnosis and the repair follow.

```python
# Result under test: the one-way thermal collection velocity of a Maxwell gas,
#   v_R = (one-way flux)/(total density) = sqrt(kT/(2 pi m)) = (mean speed)/4,
# for GaAs electrons (m = 0.067 free-electron masses, T = 300 K).
# Symbols: Nc effective density of states, A* Richardson constant,
# phi_B barrier height, Nd doping, F field at the contact. SI inside, cm/eV in print.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

q, k_B, hbar, h = const.e, const.k, const.hbar, const.h
mass_ratio, T = 0.067, 300.0
m = mass_ratio * const.m_e
kT = k_B * T
kT_eV = kT / q


def collection_velocity(temperature):
    return np.sqrt(k_B * temperature / (2 * np.pi * m))


v_R = collection_velocity(T)
v_mean = np.sqrt(8 * kT / (np.pi * m))
v_rms = np.sqrt(3 * kT / m)
Nc = 2 * (m * kT / (2 * np.pi * hbar**2))**1.5
A_star = 4 * np.pi * q * m * k_B**2 / h**3

# --- Sum over k-space states: density, one-way flux, mean speed ---
k_thermal = np.sqrt(m * kT) / hbar
cells, half_range = 140, 7.0
step = 2 * half_range / cells
axis = (-half_range + step * (np.arange(cells) + 0.5)) * k_thermal
kx, ky, kz = np.meshgrid(axis, axis, axis, indexing="ij", sparse=True)
k_squared = kx**2 + ky**2 + kz**2
speed = hbar * np.sqrt(k_squared) / m
energy = hbar**2 * k_squared / (2 * m * kT)
forward_velocity = np.where(kx > 0, hbar * kx / m, 0.0)
state_weight = 2 * (step * k_thermal / (2 * np.pi))**3


def moments(occupation):
    density = state_weight * occupation.sum()
    flux = state_weight * (occupation * forward_velocity).sum()
    mean_speed = state_weight * (occupation * speed).sum() / density
    return density, flux, mean_speed


maxwell = np.exp(-energy)
n_sum, flux_sum, speed_sum = moments(maxwell)
v_R_sum = flux_sum / n_sum
n_forward = state_weight * (maxwell * (kx > 0)).sum()
forward_mean = flux_sum / n_forward
# midpoint error at the plane kx = 0 is about step^2/24 = 4e-4
assert abs(v_R_sum / v_R - 1) < 1e-3
assert abs(speed_sum / v_mean - 1) < 1e-3
assert abs(v_R_sum / speed_sum - 0.25) < 3e-4
assert abs(n_sum / Nc - 1) < 1e-6
assert abs(q * flux_sum / (A_star * T**2) - 1) < 1e-3
assert abs(forward_mean / (2 * v_R) - 1) < 1e-3

# The quarter needs isotropy, not a Maxwell distribution
n_f, flux_f, speed_f = moments(1 / (np.exp(energy - 3.0) + 1))
ratio_fermi = flux_f / n_f / speed_f
assert abs(ratio_fermi - 0.25) < 3e-4
drift = 0.5 * k_thermal
shifted = hbar**2 * ((kx - drift)**2 + ky**2 + kz**2) / (2 * m * kT)
n_d, flux_d, speed_d = moments(np.exp(-shifted))
ratio_drift = flux_d / n_d / speed_d
assert abs(ratio_drift - 0.25) > 0.05

# --- Schottky contact on n-GaAs, rough typical values ---
phi_B, Nd, eps_r, mobility = 0.8, 1e22, 12.9, 0.8
eps = eps_r * const.epsilon_0
bending = phi_B - kT_eV * np.log(Nc / Nd)
J = q * v_R * Nc * np.exp(-phi_B / kT_eV)
# bulk electrons whose normal energy exceeds the band bending
u_min = np.sqrt(2 * bending / kT_eV)
tail = quad(lambda u: u * np.exp(-u * u / 2) / np.sqrt(2 * np.pi),
            u_min, u_min + 8, epsabs=0, epsrel=1e-10)[0]
J_bulk = q * Nd * np.sqrt(kT / m) * tail
assert abs(J_bulk / J - 1) < 1e-6

F = np.sqrt(2 * q * Nd * (bending - kT_eV) / eps)
charge_integral = quad(lambda psi: q * Nd * (1 - np.exp(-psi / kT_eV)),
                       0, bending)[0]
assert abs(np.sqrt(2 * charge_integral / eps) / F - 1) < 1e-6

# --- Nonparabolic band: E(1 + alpha E) = hbar^2 k^2 / 2m ---
alpha = 0.6
a = alpha * kT_eV


def band_energy(x):
    return (np.sqrt(1 + 2 * a * x * x) - 1) / (2 * a)


norm = quad(lambda x: x**2 * np.exp(-band_energy(x)), 0, 15)[0]
speed_np = quad(lambda x: x**3 / np.sqrt(1 + 2 * a * x * x)
                * np.exp(-band_energy(x)), 0, 15)[0] / norm
factor_np = speed_np / 4 * np.sqrt(2 * np.pi)
# neglected second-order terms are a few times a^2 = 2.4e-4
assert abs(factor_np - (1 - 1.75 * a)) < 2e-3

# --- Degeneracy of the bulk gas at density Nd ---


def fermi_density(eta):
    return 2 / np.sqrt(np.pi) * quad(
        lambda x: 2 * x * x / (np.exp(x * x - eta) + 1), 0, 8)[0]


eta_bulk = brentq(lambda e: fermi_density(e) - Nd / Nc, -10, 2)
flux_fermi = quad(lambda e: e / (np.exp(e - eta_bulk) + 1), 0, 50)[0]
factor_deg = flux_fermi / (Nd / Nc)
first_order_deg = (2**-1.5 - 0.25) * Nd / Nc
assert abs((factor_deg - 1) / first_order_deg - 1) < 0.05

# --- L valleys, collisions, image force, tunnelling ---
L_gap, L_mass = 0.29, 0.56
L_fraction = (L_mass / mass_ratio)**1.5 * np.exp(-L_gap / kT_eV)
free_path = v_mean * mobility * m / q
kT_length = kT_eV / F
lowering = np.sqrt(q * F / (4 * np.pi * eps))
x_max = np.sqrt(q / (16 * np.pi * eps * F))
top = minimize_scalar(
    lambda x: q / (16 * np.pi * eps * x * 1e-9) + F * x * 1e-9,
    bounds=(0.1, 50), method="bounded", options={"xatol": 1e-8})
assert abs(top.fun / lowering - 1) < 1e-6
assert abs(top.x * 1e-9 / x_max - 1) < 1e-3
assert free_path > kT_length

wkb = 4 * np.sqrt(2 * m) * kT**1.5 / (3 * hbar * q * F)
action = 2 * kT_length / hbar * quad(
    lambda s: np.sqrt(2 * m * kT * (1 - s)), 0, 1)[0]
assert abs(action / wkb - 1) < 1e-6
tunnel_ratio = quad(lambda u: np.exp(u - wkb * u**1.5),
                    0, bending / kT_eV, limit=200)[0]


def show(label, value, unit="", form=".4g"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


show("Effective mass ratio", mass_ratio)
show("Effective mass", m, "kg")
show("Temperature", T, "K")
show("kT", kT, "J")
show("kT", kT_eV, "eV")
show("Collection velocity v_R, formula", v_R, "m/s")
show("Collection velocity v_R, formula", v_R * 100, "cm/s")
show("Collection velocity, k-space sum", v_R_sum * 100, "cm/s")
show("Mean speed, formula", v_mean * 100, "cm/s")
show("Mean speed, k-space sum", speed_sum * 100, "cm/s")
show("Ratio v_R/mean speed, k-space sum", v_R_sum / speed_sum, "", ".5f")
show("Rms speed", v_rms * 100, "cm/s")
show("One quarter of rms speed", v_rms * 25, "cm/s")
show("Mean normal velocity of forward half", forward_mean * 100, "cm/s")
show("Same ratio, isotropic Fermi gas (eta = 3)", ratio_fermi, "", ".5f")
show("Same ratio, gas drifting at 0.5 sqrt(kT/m)", ratio_drift, "", ".3f")
show("Nc", Nc * 1e-6, "cm^-3")
show("Richardson constant A*", A_star * 1e-4, "A/(cm2 K2)")
show("A* T^2/(q Nc)", A_star * T**2 / (q * Nc) * 100, "cm/s")
show("Barrier height (rough)", phi_B, "eV")
show("Doping (rough)", Nd * 1e-6, "cm^-3")
show("Relative permittivity (rough)", eps_r)
show("Mobility (rough)", mobility * 1e4, "cm2/Vs")
show("Band bending at zero bias", bending, "eV", ".3f")
show("One-way current density", J * 1e-4, "A/cm2", ".3g")
show("Same from bulk electrons above barrier", J_bulk * 1e-4, "A/cm2", ".3g")
show("v_R at 250 K", collection_velocity(250) * 100, "cm/s", ".3g")
show("v_R at 400 K", collection_velocity(400) * 100, "cm/s", ".3g")
show("Nonparabolicity coefficient (rough)", alpha, "1/eV")
show("Change of v_R by nonparabolicity", 100 * (factor_np - 1), "%", ".2f")
show("First-order estimate of that change", -175 * a, "%", ".2f")
show("Nd/Nc", Nd / Nc, "", ".3g")
show("Change of v_R by bulk degeneracy", 100 * (factor_deg - 1), "%", ".2f")
show("L valley energy above Gamma (rough)", L_gap, "eV")
show("L valley density-of-states mass ratio (rough)", L_mass)
show("L/Gamma population ratio", L_fraction, "", ".1e")
show("Field at contact", F * 1e-5, "kV/cm", ".3g")
show("Mean free path from mobility", free_path * 1e9, "nm", ".3g")
show("Distance for barrier to fall by kT", kT_length * 1e9, "nm", ".2g")
show("Image-force maximum from metal", x_max * 1e9, "nm", ".2g")
show("Image-force barrier lowering", lowering, "eV", ".2g")
show("Current factor from lowering", np.exp(lowering / kT_eV), "", ".2g")
show("WKB exponent at kT below top", wkb, "", ".3g")
show("WKB tunnel/over-barrier current ratio", tunnel_ratio, "", ".2g")
print("OK")
```

It fails:

```
Traceback (most recent call last):
  File "check.py", line 135, in <module>
    assert abs(action / wkb - 1) < 1e-6
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Diagnosis: The WKB formula was right; the quadrature that checks it was at fault. Its integrand was a momentum in SI units, about 1e-26, far below the integrator's default absolute error limit of about 1e-8, so the integrator stopped after its first coarse pass, which is not accurate to 1e-6 for a square root that vanishes at the end point. The momentum scale is now taken outside the integral, leaving a dimensionless integrand of order one, so that the relative error limit governs. The tested quantity, the tolerance of 1e-6 and all other tests are unchanged.

Diff:

```diff
@@ -131,6 +131,9 @@
 
 wkb = 4 * np.sqrt(2 * m) * kT**1.5 / (3 * hbar * q * F)
-action = 2 * kT_length / hbar * quad(
-    lambda s: np.sqrt(2 * m * kT * (1 - s)), 0, 1)[0]
+# twice the decay constant integrated through the triangle, kT below its top;
+# the integrand is dimensionless so that the relative error limit governs
+decay_at_metal = np.sqrt(2 * m * kT) / hbar
+action = 2 * kT_length * decay_at_metal * quad(
+    lambda s: np.sqrt(1 - s), 0, 1, epsabs=0, epsrel=1e-9)[0]
 assert abs(action / wkb - 1) < 1e-6
 tunnel_ratio = quad(lambda u: np.exp(u - wkb * u**1.5),
```

The mended program passes:

```
Effective mass ratio: 0.067
Effective mass: 6.103e-32 kg
Temperature: 300 K
kT: 4.142e-21 J
kT: 0.02585 eV
Collection velocity v_R, formula: 1.039e+05 m/s
Collection velocity v_R, formula: 1.039e+07 cm/s
Collection velocity, k-space sum: 1.04e+07 cm/s
Mean speed, formula: 4.157e+07 cm/s
Mean speed, k-space sum: 4.157e+07 cm/s
Ratio v_R/mean speed, k-space sum: 0.25010
Rms speed: 4.512e+07 cm/s
One quarter of rms speed: 1.128e+07 cm/s
Mean normal velocity of forward half: 2.079e+07 cm/s
Same ratio, isotropic Fermi gas (eta = 3): 0.25005
Same ratio, gas drifting at 0.5 sqrt(kT/m): 0.420
Nc: 4.352e+17 cm^-3
Richardson constant A*: 8.052 A/(cm2 K2)
A* T^2/(q Nc): 1.039e+07 cm/s
Barrier height (rough): 0.8 eV
Doping (rough): 1e+16 cm^-3
Relative permittivity (rough): 12.9
Mobility (rough): 8000 cm2/Vs
Band bending at zero bias: 0.702 eV
One-way current density: 2.63e-08 A/cm2
Same from bulk electrons above barrier: 2.63e-08 A/cm2
v_R at 250 K: 9.49e+06 cm/s
v_R at 400 K: 1.2e+07 cm/s
Nonparabolicity coefficient (rough): 0.6 1/eV
Change of v_R by nonparabolicity: -2.64 %
First-order estimate of that change: -2.71 %
Nd/Nc: 0.023
Change of v_R by bulk degeneracy: 0.24 %
L valley energy above Gamma (rough): 0.29 eV
L valley density-of-states mass ratio (rough): 0.56
L/Gamma population ratio: 3.2e-04
Field at contact: 43.6 kV/cm
Mean free path from mobility: 127 nm
Distance for barrier to fall by kT: 5.9 nm
Image-force maximum from metal: 2.5 nm
Image-force barrier lowering: 0.022 eV
Current factor from lowering: 2.3
WKB exponent at kT below top: 1.69
WKB tunnel/over-barrier current ratio: 1.1
OK
```
